# Why outward integration fails in the outer classically forbidden region: verification in Python

```python
"""Stability of radial integration in the outer classically forbidden region.

Result under test: for u'' = q u, q = kappa^2 > 0, the relative error
eps = (y-u)/u of a computed solution y obeys eps' = W/u^2, with W constant
when no new error enters. Relative to the decaying solution u, the unwanted
part grows as exp(2 kappa L) outward and shrinks as exp(-2 kappa L) inward.
For varying kappa the exponent is 2*integral(kappa dr); the growth factor
of eps' also has a prefactor, the ratio of final to initial kappa.
Hydrogen 1s is the example: u = 2 r exp(-r), E = -1/2, Hartree units.
"""
import numpy as np
from mpmath import mp
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.constants import physical_constants, angstrom


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


def integral(f, a, b):
    return quad(f, a, b, epsabs=0, epsrel=1e-9, limit=200)[0]


def propagate(q, a, b, start, events=None):
    return solve_ivp(lambda r, y: [y[1], q(r) * y[0]], (a, b), start,
                     method="DOP853", rtol=1e-13, atol=1e-18, events=events)


def u(r):
    return 2 * r * np.exp(-r)


def du(r):
    return 2 * (1 - r) * np.exp(-r)


def q_h(r):
    return 1 - 2 / r


def kappa_h(r):
    return np.sqrt(q_h(r))


def inverse_square(a, b):
    return integral(lambda t: 1 / u(t)**2, a, b)


# Constant kappa: direct integration against the exponential laws
kappa, length = 0.8, 6.25
seed_out, seed_in = 1e-6, 1e-2
y = propagate(lambda x: kappa**2, 0, length, [1 + seed_out, -kappa]).y[:, -1]
tail = np.exp(-kappa * length)
error_out = y[0] / tail - 1
growth = np.exp(2 * kappa * length)
assert close(error_out, seed_out / 2 * (1 + growth), 1e-4)
y = propagate(lambda x: kappa**2, length, 0,
              [tail * (1 + seed_in), -kappa * tail]).y[:, -1]
error_in = y[0] - 1
slope_in = y[1] + kappa * y[0]
assert close(error_in, seed_in / 2 * (1 + 1 / growth), 1e-7)
assert close(slope_in, kappa * seed_in / growth, 1e-3)
print(f"Model: kappa = {kappa} 1/bohr, L = {length} bohr")
print(f"exp(2 kappa L) = {growth:.1f}")
print(f"Outward: value error {seed_out:.1e} becomes {error_out:.5e}")
print(f"Inward: value error {seed_in:.1e} becomes {error_in:.7f}")
print(f"Inward: eps' at start {kappa*seed_in:.3e}, end {slope_in:.3e} 1/bohr")

# Hydrogen: a slope error carried in either direction
a, b = 4.0, 14.0
seed = 1e-4
y = propagate(q_h, a, b, [u(a), du(a) + seed * u(a)]).y[:, -1]
growth_h = (u(b) * y[1] - du(b) * y[0]) / u(b)**2 / seed
value_h = (y[0] / u(b) - 1) / seed
exact_growth = (u(a) / u(b))**2
assert close(growth_h, exact_growth, 1e-4)
assert close(value_h, u(a)**2 * inverse_square(a, b), 1e-4)
action = integral(kappa_h, a, b)
wkb_growth = kappa_h(b) / kappa_h(a) * np.exp(2 * action)
# Leading-order WKB is only approximate for this slowly varying kappa
assert close(wkb_growth, growth_h, 0.10)
seed = 0.1
y = propagate(q_h, b, a, [u(b), du(b) + seed * u(b)]).y[:, -1]
decay_h = (u(a) * y[1] - du(a) * y[0]) / u(a)**2 / seed
assert close(decay_h, 1 / exact_growth, 0.02)
print(f"Hydrogen 1s, slope error between r = {a} and {b} bohr")
print(f"kappa at these radii = {kappa_h(a):.4f}, {kappa_h(b):.4f} 1/bohr")
print(f"Integral of kappa dr = {action:.4f}")
print(f"Outward factor of eps', integrated = {growth_h:.4e}")
print(f"Outward factor of eps', u(a)^2/u(b)^2 = {exact_growth:.4e}")
print(f"Same, exp(2 int kappa) alone = {np.exp(2*action):.4e}")
print(f"Same, WKB with prefactor = {wkb_growth:.4e}")
print(f"Same, crude exp(2(b-a)) with kappa=1 = {np.exp(2*(b-a)):.4e}")
print(f"eps(b) per unit starting eps' = {value_h:.4e} bohr")
print(f"Inward factor of eps', integrated = {decay_h:.4e}")

# An energy error is a seed too: first-order formula against integration
energy_error = 1e-8
origin = 1e-3


def energy_eps(r):
    def ratio(s):
        enclosed = 1 - np.exp(-2 * s) * (1 + 2 * s + 2 * s * s)
        return enclosed / u(s)**2
    return -2 * energy_error * quad(ratio, origin, r, epsabs=1e-12,
                                    epsrel=1e-9, limit=200)[0]


def crossing(r, y):
    return y[0]


start = [u(origin), du(origin)]


def q_shift(r):
    return q_h(r) - 2 * energy_error


y = propagate(q_shift, origin, 8.0, start).y[:, -1]
eps_energy = y[0] / u(8.0) - 1
assert close(eps_energy, energy_eps(8.0), 1e-3)
run = propagate(q_shift, origin, 16.0, start, crossing)
node_energy = run.t_events[0][0]
node_predicted = brentq(lambda r: energy_eps(r) + 1, 8, 16)
assert abs(node_energy - node_predicted) < 0.01
bohr_in_angstrom = physical_constants["Bohr radius"][0] / angstrom
print(f"Energy error = {energy_error:.1e} hartree")
print(f"Relative error it causes at r = 8 bohr: {eps_energy:.4e}")
print(f"False node: integrated {node_energy:.3f} bohr"
      f" = {node_energy*bohr_in_angstrom:.3f} angstrom")
print(f"False node: first-order formula {node_predicted:.3f} bohr")


# Numerov: growth exponent from the roots of its recurrence
def numerov_exponent(x):
    t = x * x / 12
    roots = np.roots([1 - t, -2 * (1 + 5 * t), 1 - t])
    return np.log(max(roots.real)) / x


for x in (0.2, 0.4):
    excess = numerov_exponent(x) - 1
    assert close(excess, x**4 / 480, 0.05)
    print(f"Numerov kappa*h = {x}: exponent/kappa - 1 = {excess:.3e}")


def numerov(q, h, first, second):
    y = np.zeros(len(q))
    y[0], y[1] = first, second
    t = h * h * q / 12
    for i in range(1, len(q) - 1):
        y[i + 1] = (2 * (1 + 5 * t[i]) * y[i]
                    - (1 - t[i - 1]) * y[i - 1]) / (1 - t[i + 1])
    return y


# Outward Numerov from exact starting values at the turning point
turn, wall = 2.0, 20.0


def truncation_eps(r, h):
    def source_w(t):
        return h**4 / 240 * integral(
            lambda s: u(s) * 2 * (s - 6) * np.exp(-s), turn, t)
    return quad(lambda t: source_w(t) / u(t)**2, turn, r,
                epsabs=1e-14, epsrel=1e-7)[0]


nodes, errors_at_ten = [], []
for h in (0.02, 0.01):
    r = turn + h * np.arange(round((wall - turn) / h) + 1)
    y = numerov(q_h(r), h, u(r[0]), u(r[1]))
    eps = y / u(r) - 1
    at_ten = eps[round((10 - turn) / h)]
    predicted = truncation_eps(10.0, h)
    # Exact second starting value shifts the seed by a relative amount O(h)
    assert close(at_ten, predicted, 0.03)
    i = np.where(y < 0)[0][0]
    nodes.append(r[i - 1] + h * y[i - 1] / (y[i - 1] - y[i]))
    errors_at_ten.append(at_ten)
    print(f"Outward h = {h} bohr: eps(10) = {at_ten:.4e},"
          f" formula {predicted:.4e}")
    print(f"Outward h = {h} bohr: false node at {nodes[-1]:.3f} bohr")
seed_ratio = errors_at_ten[0] / errors_at_ten[1]
assert close(seed_ratio, 16, 0.03)
gain = nodes[1] - nodes[0]
gain_predicted = np.log(16) / (2 * kappa_h(np.mean(nodes)))
assert abs(gain - gain_predicted) < 0.03
print(f"Halving h: eps(10) falls by a factor {seed_ratio:.2f}")
print(f"Reach gained = {gain:.3f} bohr, ln16/(2 kappa) ="
      f" {gain_predicted:.3f} bohr")
for radius in (12, 14, 16, 18):
    value = eps[round((radius - turn) / h)]
    print(f"Outward h = {h} bohr, r = {radius} bohr: eps = {value:.3e}")

# Inward Numerov from a wrong hard-wall start, normalized at r = 2
y_in = numerov(q_h(r[::-1]), h, 0.0, 1.0)[::-1]
shape = (y_in / y_in[0]) / (u(r) / u(r[0])) - 1
whole = inverse_square(turn, wall)
print(f"Inward from hard wall at {wall} bohr, h = {h} bohr")
for radius in (18, 16, 14, 12):
    value = shape[round((radius - turn) / h)]
    predicted = -inverse_square(turn, radius) / whole
    assert close(value, predicted, 0.01)
    print(f"Inward r = {radius} bohr: shape error {value:.3e},"
          f" formula {predicted:.3e}")

# Rounding alone: this constant-kappa recurrence has no truncation error.
# Each rounding error is measured in 40-digit arithmetic and projected on
# the growing solution; their sum is the seed B of that solution.
mp.dps = 40


def rounding_run(x):
    exact_x = mp.mpf(x)
    exact_factor = 2 * mp.cosh(exact_x)
    factor = float(2 * np.cosh(x))
    previous, current, n = 1.0, float(np.exp(-x)), 1
    weight = 1 / (2 * mp.sinh(exact_x))
    amplitude = (mp.mpf(current) - mp.exp(-exact_x)) * weight
    old_error, error = 0.0, abs(current / np.exp(-x) - 1)
    while error < 1 and n < 200:
        following = factor * current - previous
        ideal = exact_factor * mp.mpf(current) - mp.mpf(previous)
        n += 1
        amplitude += ((mp.mpf(following) - ideal) * weight
                      * mp.exp(-(n - 1) * exact_x))
        previous, current = current, following
        old_error, error = error, abs(current / np.exp(-n * x) - 1)
    # Interpolate log(error) to the point where the error equals one
    step_back = np.log(error) / np.log(error / old_error)
    return (n - step_back) * x, abs(float(amplitude))


runs = [rounding_run(float(x)) for x in np.linspace(0.5, 1.5, 41)]
reaches, seeds = np.array(runs).T
mismatch = np.max(np.abs(reaches - 0.5 * np.log(1 / seeds)))
assert mismatch < 0.01
epsilon = np.finfo(float).eps
lower_bound = 0.5 * np.log(1 / (2 * epsilon))
assert np.max(seeds) < 2 * epsilon
assert np.min(reaches) > lower_bound
print(f"Machine epsilon = {epsilon:.3e}")
print(f"Rounding seed |B|: median {np.median(seeds):.2e},"
      f" largest {np.max(seeds):.2e}")
print(f"Rounding-only reach kappa*L: shortest {np.min(reaches):.2f},"
      f" median {np.median(reaches):.2f}, longest {np.max(reaches):.2f}")
print(f"Largest mismatch with 0.5*ln(1/|B|) = {mismatch:.1e}")
print(f"Lower bound at these steps: 0.5*ln(1/(2 epsilon)) = {lower_bound:.2f}")
print("all good")
```

Running it gives:

```
Model: kappa = 0.8 1/bohr, L = 6.25 bohr
exp(2 kappa L) = 22026.5
Outward: value error 1.0e-06 becomes 1.10137e-02
Inward: value error 1.0e-02 becomes 0.0050002
Inward: eps' at start 8.000e-03, end 3.632e-07 1/bohr
Hydrogen 1s, slope error between r = 4.0 and 14.0 bohr
kappa at these radii = 0.7071, 0.9258 1/bohr
Integral of kappa dr = 8.6392
Outward factor of eps', integrated = 3.9605e+07
Outward factor of eps', u(a)^2/u(b)^2 = 3.9605e+07
Same, exp(2 int kappa) alone = 3.1908e+07
Same, WKB with prefactor = 4.1778e+07
Same, crude exp(2(b-a)) with kappa=1 = 4.8517e+08
eps(b) per unit starting eps' = 2.1395e+07 bohr
Inward factor of eps', integrated = 2.5249e-08
Energy error = 1.0e-08 hartree
Relative error it causes at r = 8 bohr: -4.0169e-04
False node: integrated 12.375 bohr = 6.548 angstrom
False node: first-order formula 12.375 bohr
Numerov kappa*h = 0.2: exponent/kappa - 1 = 3.328e-06
Numerov kappa*h = 0.4: exponent/kappa - 1 = 5.301e-05
Outward h = 0.02 bohr: eps(10) = -1.3827e-04, formula -1.4088e-04
Outward h = 0.02 bohr: false node at 14.859 bohr
Outward h = 0.01 bohr: eps(10) = -8.7260e-06, formula -8.8051e-06
Outward h = 0.01 bohr: false node at 16.339 bohr
Halving h: eps(10) falls by a factor 15.85
Reach gained = 1.480 bohr, ln16/(2 kappa) = 1.485 bohr
Outward h = 0.01 bohr, r = 12 bohr: eps = -3.240e-04
Outward h = 0.01 bohr, r = 14 bohr: eps = -1.281e-02
Outward h = 0.01 bohr, r = 16 bohr: eps = -5.300e-01
Outward h = 0.01 bohr, r = 18 bohr: eps = -2.268e+01
Inward from hard wall at 20.0 bohr, h = 0.01 bohr
Inward r = 18 bohr: shape error -2.275e-02, formula -2.275e-02
Inward r = 16 bohr: shape error -5.316e-04, formula -5.316e-04
Inward r = 14 bohr: shape error -1.285e-05, formula -1.285e-05
Inward r = 12 bohr: shape error -3.250e-07, formula -3.250e-07
Machine epsilon = 2.220e-16
Rounding seed |B|: median 1.18e-17, largest 1.29e-16
Rounding-only reach kappa*L: shortest 18.29, median 19.49, longest 21.46
Largest mismatch with 0.5*ln(1/|B|) = 3.6e-15
Lower bound at these steps: 0.5*ln(1/(2 epsilon)) = 17.68
all good
```
